# Real zone-centre frequencies do not prove dynamical stability

**Q.** I have relaxed the primitive cell of a cubic oxide and computed its vibrations at the zone centre, $q=0$. Apart from the zero frequencies of uniform translation, every frequency is real. Any small displacement should therefore be pulled back, so I call the crystal dynamically stable. What could be missing?

**A.** The displacements in which neighbouring cells move differently. At $q=0$ every cell makes the same motion. Harmonic stability requires $\omega^2(q)\ge 0$ for every branch at every wavevector in the Brillouin zone, with zeros for uniform translation alone. Your calculation tested one wavevector.

**Q.** But the cells are identical, and the atoms in each are held by springs. If those springs hold the atoms at $q=0$, why would they fail at another wavevector?

**A.** Because some springs are not stretched at all at $q=0$. Take a chain of period $a$. Atom A in cell $n$ has mass $M$, position $na$ and displacement $u_n$. Atom B has mass $m$, position $(n+\tfrac12)a$ and displacement $v_n$. Each atom has one displacement component, and the motion is classical. The harmonic energy is

$$E=\sum_n\Big[\tfrac K2(v_n-u_n)^2+\tfrac K2(u_{n+1}-v_n)^2+\tfrac{G_A}2(u_{n+1}-u_n)^2+\tfrac{G_B}2(v_{n+1}-v_n)^2\Big].$$

$K$ joins neighbours A and B, while $G_A$ and $G_B$ join like atoms one period apart. Newton's law, force $=-\partial E/\partial(\text{displacement})$, gives

$$M\ddot u_n=-K(2u_n-v_n-v_{n-1})-G_A(2u_n-u_{n+1}-u_{n-1}),$$
$$m\ddot v_n=-K(2v_n-u_n-u_{n+1})-G_B(2v_n-v_{n+1}-v_{n-1}).$$

Now set $u_n=u$ and $v_n=v$ in all cells. The last bracket in each line vanishes:

$$M\ddot u=-2K(u-v),\qquad m\ddot v=-2K(v-u).$$

Divide each equation by its mass and subtract the first from the second. The relative displacement $w=v-u$ obeys

$$\ddot w=-2K\Big(\frac1M+\frac1m\Big)w,\qquad \omega_{\rm opt}^2=2K\Big(\frac1M+\frac1m\Big).$$

The other zone-centre mode is uniform translation, at zero frequency. Neither result contains $G_A$ or $G_B$. You may give those springs any values, stabilizing or not, and the zone-centre frequencies stay the same.

**Q.** Then the trick is a negative spring. Is that physical, or have you just built something that falls apart?

**A.** A force constant is a second derivative of the energy, and one contribution to it may be negative while the whole structure still resists many displacements. Two like charges a distance $R$ apart show this. If one moves sideways by $s$ relative to the other, their repulsion energy is proportional to

$$\frac1{\sqrt{R^2+s^2}}\approx\frac1R-\frac{s^2}{2R^3}.$$

It falls as they are displaced sideways, so this contribution to the transverse constant is negative. In the chain, $G_B$ is an effective constant that may include such a term. Whether the chain falls apart depends on all the springs together.

**Q.** Show me a wavevector where it fails, then.

**A.** Use travelling waves, with the masses scaled out to make the matrix symmetric:

$$u_n=\frac{\alpha}{\sqrt M}e^{i(qna-\omega t)},\qquad v_n=\frac{\gamma}{\sqrt m}e^{i[q(n+1/2)a-\omega t]}.$$

The two B neighbours of an A atom contribute $e^{iqa/2}+e^{-iqa/2}=2\cos(qa/2)$. The like-atom brackets contribute $2-e^{iqa}-e^{-iqa}=2(1-\cos qa)$. Inserting the waves gives $\omega^2(\alpha,\gamma)^T=D(\alpha,\gamma)^T$ with

$$D_{AA}=\frac{2K+2G_A(1-\cos qa)}M,\quad D_{BB}=\frac{2K+2G_B(1-\cos qa)}m,\quad D_{AB}=-\frac{2K\cos(qa/2)}{\sqrt{Mm}}.$$

At the zone boundary, $q=\pi/a$, the coupling contains $\cos(\pi/2)=0$. The two kinds of atom move independently:

$$\omega_A^2=\frac{2K+4G_A}{M},\qquad \omega_B^2=\frac{2K+4G_B}{m}.$$

In the B mode the A atoms rest and the B atoms move alternately by $+d$ and $-d$. Each B atom stretches two A–B springs by $d$, which gives $2K$. It also stretches two B–B springs by $2d$, which gives $4G_B$. The mode is unstable when $G_B<-K/2$.

**Q.** Put numbers in. I want to see a respectable optical frequency beside the bad one.

**A.** Take the masses of hafnium and oxygen, 178.49 u and 15.999 u, with $a=0.25$ nm. Choose $K=35$, $G_A=80$ and $G_B=-25$ N/m. These springs are round model parameters, not constants derived for an oxide. With $1\ {\rm u}=1.6605\times10^{-27}$ kg,

$$\omega_{\rm opt}^2=\frac{70\ {\rm N/m}}{1\ {\rm u}}\Big(\frac1{178.49}+\frac1{15.999}\Big)\approx2.87\times10^{27}\ {\rm s^{-2}},$$

so $\omega_{\rm opt}/2\pi=8.53$ THz, or 284 cm$^{-1}$. At the zone boundary the B atoms have

$$2K+4G_B=70-100=-30\ {\rm N/m},\qquad \frac{\omega_B^2}{4\pi^2}=-28.6\ {\rm THz^2}.$$

The frequency is imaginary, with magnitude 5.35 THz, or 178 cm$^{-1}$. In the signed convention used here it is written as $-5.35$ THz. The minus sign is a label for an imaginary number, not a negative rate of oscillation.

**Q.** Perhaps the chain is already unstable to slow, long waves. Then I would have noticed it from the elastic constants, and the zone boundary would be nothing special.

**A.** That needs checking. Put $x=\sin^2(qa/2)$, so that $1-\cos qa=2x$ and $\cos^2(qa/2)=1-x$. The determinant becomes

$$\begin{aligned}Mm\det D&=(2K+4G_Ax)(2K+4G_Bx)-4K^2(1-x)\\&=4K^2+8K(G_A+G_B)x+16G_AG_Bx^2-4K^2+4K^2x\\&=4x\big[K^2+2K(G_A+G_B)+4G_AG_Bx\big].\end{aligned}$$

With $T=D_{AA}+D_{BB}$, the two branches are

$$\omega_\pm^2=\frac T2\pm\sqrt{\frac{T^2}4-\det D}.$$

For small $q$ the determinant is small and $T$ tends to $2K(M+m)/(Mm)$. Expanding the root gives $\omega_-^2\approx\det D/T$. With $x\approx q^2a^2/4$,

$$\omega_-^2\approx\frac{q^2a^2K(K+2G_A+2G_B)/(Mm)}{2K(M+m)/(Mm)}=q^2a^2\,\frac{K+2G_A+2G_B}{2(M+m)}.$$

Long waves are stable when $K+2G_A+2G_B>0$. Here the sum is $35+160-50=145$ N/m, and the wave speed is

$$c=a\sqrt{\frac{K+2G_A+2G_B}{2(M+m)}}\approx3750\ {\rm m/s}.$$

So this chain passes the long-wave elastic test as well as the zone-centre test, and is still unstable.

**Q.** Where between the centre and the boundary does it go wrong?

**A.** For $G_A\ge0$ the larger eigenvalue of $D$ is at least $D_{AA}$, which is positive, because the largest eigenvalue of a symmetric matrix is no smaller than any diagonal element. The sign of the lower branch is therefore the sign of $\det D$. The square bracket in the determinant is linear in $x$ and vanishes at

$$x_c=\frac{K(K+2G_A+2G_B)}{-4G_AG_B}=\frac{35\times145}{4\times80\times25}=0.634.$$

This corresponds to $qa/\pi=0.587$. Lower-branch modes beyond that point, up to the boundary, are unstable. The lower branch is at 2.29 THz for $qa/\pi=0.5$, at $-3.99$ THz for 0.75 and at $-5.35$ THz for 1, in the signed convention.

The masses have dropped out of $x_c$. They set how fast an unstable mode grows, but the energy surface decides whether it is unstable. Exchanging the two masses in an eight-cell ring, with the springs fixed, leaves the number of unstable modes at three.

**Q.** Why did you need the stiff A–A spring? Could you have left it out?

**A.** You would get a different failure. With $G_A=0$ the bracket is $K(K+2G_B)$, independent of $x$. For our other springs this is negative, so every $q\ne0$ is unstable, including arbitrarily long waves. An eight-cell ring then has seven unstable modes, one for each nonzero wavevector. Your zone-centre calculation would still return zero and 8.53 THz.

This shows something about the acoustic mode too. Its frequency at $q=0$ vanishes because translating the crystal costs no energy. That zero carries no information about the elastic constant, which governs how the frequency leaves zero as $q$ grows.

If instead $K+2G_B>0$ with $G_A\ge0$, the chain is stable at every wavevector. To see why, collect the two $K$ terms that contain $u_{n+1}$. Write $\Delta_n=v_{n+1}-v_n$ and $\bar v_n=(v_n+v_{n+1})/2$. Then

$$\tfrac K2\big[(u_{n+1}-v_n)^2+(u_{n+1}-v_{n+1})^2\big]=K(u_{n+1}-\bar v_n)^2+\tfrac K4\Delta_n^2.$$

The first term on the right is not negative, and neither is the $G_A$ energy. Hence

$$E\ge\sum_n\frac{K+2G_B}4\,\Delta_n^2,$$

which is positive if $K+2G_B>0$ and any $\Delta_n$ differs from zero. If every $\Delta_n$ vanishes, all $v_n$ are equal, and the term $K(u_{n+1}-\bar v_n)^2$ leaves uniform translation as the only displacement that costs no energy. For this chain with $G_A\ge0$, the zone boundary therefore gives the deciding condition. That is a property of these short-range springs. In another crystal the worst wavevector may lie elsewhere, so the whole zone has to be examined.

**Q.** My code relaxed the atoms until the forces vanished. If the structure were unstable, wouldn't the relaxation have rolled downhill?

**A.** Not in a primitive cell. Periodic boundary conditions force all cells to remain alike, so the alternating displacement is not among the available variables. At the symmetric structure the force along it also vanishes, because the energy is even in $d$. Zero force means a stationary point, which may be a saddle.

Suppose the motion is free and the B atoms start at rest with $v_n=(-1)^nd(0)$. The equation of motion gives

$$m\ddot d=-(2K+4G_B)d=+m\kappa^2d,\qquad d(t)=d(0)\cosh\kappa t,\qquad \kappa=|\omega_B|.$$

The growth time $1/\kappa$ is 29.8 fs. After 100 fs a small displacement has grown by $\cosh(100/29.8)\approx14$. This law holds while the harmonic force dominates.

**Q.** Growth cannot continue for ever. Where do the atoms end up?

**A.** The harmonic energy does not say, so add a stabilizing term $\tfrac\beta4\Delta_n^4$ to each B–B bond, with $\beta>0$. For alternating displacements $\pm d$ and A atoms at rest, each cell has two A–B springs stretched by $d$ and one B–B bond with $|\Delta|=2d$. The energy per cell is

$$\varepsilon(d)=2\cdot\tfrac K2d^2+\tfrac{G_B}2(2d)^2+\tfrac\beta4(2d)^4=(K+2G_B)d^2+4\beta d^4.$$

Setting $d\varepsilon/dd=2(K+2G_B)d+16\beta d^3=0$ for $d\ne0$ gives

$$d_0^2=-\frac{K+2G_B}{8\beta},\qquad \varepsilon(d_0)=-\frac{(K+2G_B)^2}{16\beta}.$$

Choose $\beta=2000$ N/m per nm$^2$. With $K+2G_B=-15$ N/m,

$$d_0=\sqrt{\frac{15}{16000}}\ {\rm nm}=0.0306\ {\rm nm},$$
$$|\varepsilon(d_0)|=\frac{225}{32000}\times10^{-18}\ {\rm J}=7.03\times10^{-21}\ {\rm J}=43.9\ {\rm meV}.$$

A relaxation from random displacements in a one-cell ring returns to zero energy. The same procedure in a two-cell ring reaches $-43.9$ meV per cell. The energy function is the same; the larger cell admits the missing displacement.

**Q.** Might a larger cell find something lower still?

**A.** Not in this model. Add the quartic term to the earlier bound:

$$E\ge\sum_n\Big[\frac{K+2G_B}4\Delta_n^2+\frac\beta4\Delta_n^4\Big].$$

Each bond term is smallest at $\Delta_n^2=-(K+2G_B)/(2\beta)=4d_0^2$, where it equals $-(K+2G_B)^2/(16\beta)$. The alternating pattern has this $|\Delta_n|$ on every bond. Its A atoms sit midway in displacement between their B neighbours, and its A–A springs are unstretched. It therefore attains the bound, and no larger cell can go lower.

**Q.** Is the new structure stable, or do I have the same worry again?

**A.** Calculate its spectrum afresh. The curvature of each B–B bond is now

$$G_B'=G_B+3\beta(2d_0)^2=G_B-\tfrac32(K+2G_B)=-\tfrac32K-2G_B=-2.5\ {\rm N/m}.$$

This is the same on every bond, because the curvature depends on $\Delta_n^2$. The earlier formulas apply with $G_B$ replaced by $G_B'$. The deciding sum is

$$K+2G_B'=-2(K+2G_B)=+30\ {\rm N/m},$$

so the harmonic bound proves stability at every wavevector. The B–B spring is still slightly negative, which again shows that one negative constant does not decide the matter.

The former unstable mode now has $\omega^2=(2K+4G_B')/m=-2\omega_B^2$, which is positive. Its frequency is $\sqrt2\times5.35=7.56$ THz, or 252 cm$^{-1}$. The repeat length has become $2a$, so the old wavevector $\pi/a$ is a reciprocal-lattice vector of the new crystal. The mode is therefore found at the new zone centre.

**Q.** So in practice I compute the zone-centre modes of a doubled cell and I am done?

**A.** Here that works, because the doubled cell contains $q=\pi/a$. An $N$-cell supercell contains the wavevectors $qa=2\pi j/N$, with $j$ an integer. The unstable modes are those on the lower branch with $x>0.634$:

- One cell contains $q=0$ alone and shows none.
- Two cells add the boundary and show one.
- Three cells contain $qa=\pm2\pi/3$, where $x=0.75$, and show two.
- Four cells show one: the boundary is unstable, while $qa=\pm\pi/2$ has $x=0.5$ and is stable.

If the springs were changed so that $x_c$ lay between 0.75 and 1, the three-cell supercell would show no instability and the two-cell one would still find it. A larger supercell is not automatically a better test; it must contain an unstable wavevector. In a three-dimensional crystal, compute the dispersion throughout the zone, check that the force constants and the wavevector grid are converged, and then relax a supercell commensurate with any unstable wavevector found, starting with the atoms displaced along the unstable mode. At the symmetric positions the forces vanish, so a relaxation started there would not move.

**Q.** I work on high-k gate stacks. Is there an oxide in which this matters, or is it a classroom chain?

**A.** Cubic fluorite HfO$_2$ is a relevant case. Its harmonic phonons in the static cubic structure include an unstable zone-boundary mode in which neighbouring oxygen columns shift in opposite directions. Freezing in that displacement leads towards the tetragonal polymorph. The chain imitates this pattern of motion, with alternating oxygen atoms and stationary cations. Its springs were chosen to make the pattern unstable, so it does not explain why the real mode is unstable. Its period is roughly the oxygen–oxygen spacing. It is not a calculation of HfO$_2$, which has three atoms per primitive cell, three displacement directions and long-range electric forces. Those forces act at every wavevector, and their effect is easy to estimate for one zone-centre number. In a longitudinal optical wave, a relative displacement $w$ of charge $Ze$ in volume $\Omega$ creates the field $-Zew/(\varepsilon_0\varepsilon_\infty\Omega)$. This adds a stiffness $Z^2e^2/(\varepsilon_0\varepsilon_\infty\Omega)$. Rough values $Z=5.5$, $\varepsilon_\infty=5$ and $\Omega=0.033$ nm$^3$, with one Hf moving against two O, give a field term of about 17 THz. Combined with the chain's optical frequency, used as a stand-in for the oxide's transverse one, it gives $\sqrt{8.5^2+17^2}\approx19$ THz, more than twice the value without the field. The alternating oxygen mode has no net dipole in the doubled cell, so it gets no such macroscopic stiffening. Electric forces still act on it: for point charges with these rough values, the electrostatic curvature along this mode is negative, about $-113$ N/m per oxygen. About nine tenths of that comes from dipoles aligned head to tail within each column, and the rest from neighbouring columns being antiparallel. The transverse zone-centre motion of all oxygens together is softened too, by about $-89$ N/m, so point-charge forces prefer the alternating pattern but do not by themselves explain the instability; the short-range forces also matter. A high longitudinal frequency at the zone centre is thus no reassurance about the boundary.

**Q.** My film operates at 300 to 400 K, not at absolute zero. Could heat remove the instability?

**A.** Heat can change which structure is seen on average. In the model, the energy gain of 43.9 meV per cell is 1.7 times $k_BT$ at 300 K and 1.3 times $k_BT$ at 400 K, so thermal motion is not negligible. To estimate its size, treat the vibrations about the distorted structure as quantum harmonic oscillators. A mode contributes to the spread of the B–B separation through the factor $|e^{iqa}-1|^2=2(1-\cos qa)$:

$$\langle(\delta\Delta)^2\rangle=\frac1N\sum_{q\ne0,\,j}|e_{B,j}|^2\,2(1-\cos qa)\,\frac{\hbar}{2m\omega_j}\coth\frac{\hbar\omega_j}{2k_BT}.$$

Here $N$ is the number of cells, $j$ labels the branch and $e_{B,j}$ is the B component of the normalized eigenvector. The rms spread is 0.009 nm at 0 K, 0.013 nm at 300 K and 0.015 nm at 400 K. Relative to the static separation change $2d_0=0.061$ nm, these are 15, 21 and 24 per cent. Within this harmonic estimate the local distortion remains recognizable. The well is shallow, so the estimate is low: classical sampling of the full anharmonic energy gives an rms deviation of $|\Delta|$ from $2d_0$ of about 0.017 nm at 300 K and 0.022 nm at 400 K, or 28 and 36 per cent, with most bonds still near $\pm2d_0$. The estimate leaves out jumps between the two patterns $+d_0$ and $-d_0$. In a long chain a jump starts in one stretch and creates walls between the patterns, so its rate depends on the wall energy, which the well depth per cell does not give.

**Q.** Would those jumps destroy the order?

**A.** In an isolated chain, yes, at any temperature above zero. A wall between the two patterns costs a finite energy $W$ but can sit in about $N$ places. Its free energy is roughly $W-k_BT\ln N$, which becomes negative for a long enough chain. In a three-dimensional crystal, coupling between columns makes a wall's energy grow with its area, so this argument no longer rules out order.

Thermal motion can also stiffen the symmetric structure. In a mean-field picture, the average curvature of a B–B bond about that structure is $G_B+3\beta\langle\Delta^2\rangle$. The boundary mode then has a real effective frequency if $K+2G_B+6\beta\langle\Delta^2\rangle>0$, with $\langle\Delta^2\rangle$ found self-consistently for vibrations about the symmetric structure. In the chain such a solution exists at any temperature above zero, because $\langle\Delta^2\rangle$ grows without bound as the mode softens. The inequality alone therefore does not say which structure is preferred; that needs a comparison of free energies. An imaginary harmonic frequency therefore does not forbid a high-temperature phase. It says that the static symmetric structure is not a minimum of the potential energy.

Do not read a transition temperature for your film from the chain's shallow well. Pure bulk HfO$_2$ becomes cubic only well above 2000 K, so heating to 300 or 400 K does not by itself stabilize the cubic phase. Doping, strain and small grain size can also change which polymorph a film adopts.

**Q.** Then what may I honestly write about my relaxed cubic oxide?

**A.** That it is stable against the small displacements which repeat identically in every primitive cell, at the level of theory you used. If the rest of the zone also has no negative $\omega^2$, you may call it dynamically stable in the harmonic approximation. Even then, another polymorph may have lower energy, because small vibrations explore one minimum and do not compare it with distant ones. The numerical output lists the chain's frequencies, supercell mode counts and thermal estimates.

## Computed results

```
mass A (Hf), mass B (O): 178.49, 15.999 u
period a: 0.25 nm
springs K, G_A, G_B: 35.0, 80.0, -25.0 N/m
quartic beta: 2000 N/m per nm^2
K + 2 G_B: -15.0 N/m
K + 2 G_A + 2 G_B: 145.0 N/m
zone-centre optical frequency: 8.528 THz = 284.5 cm^-1
zone-boundary A frequency: 5.773 THz
zone-boundary B squared frequency: -28.60 THz^2
zone-boundary B signed frequency: -5.348 THz = -178.4 cm^-1
long-wave speed: 3746 m/s
x_c: 0.6344; unstable above qa/pi: 0.5866
signed frequencies, negative = imaginary:
  qa/pi = 0.25: lower 1.767, upper 7.723 THz
  qa/pi = 0.50: lower 2.287, upper 5.787 THz
  qa/pi = 0.75: lower -3.992, upper 5.533 THz
  qa/pi = 1.00: lower -5.348, upper 5.773 THz
unstable modes in a 1-cell supercell: 0
unstable modes in a 2-cell supercell: 1
unstable modes in a 3-cell supercell: 2
unstable modes in a 4-cell supercell: 1
unstable modes in a 8-cell supercell: 3
unstable modes, 8 cells, masses exchanged: 3
unstable modes, 8 cells, G_A = 0: 7
growth time 1/kappa: 29.76 fs
growth factor after 100 fs: 14.42
B displacement d0: 0.0306 nm
energy gain per cell: 43.89 meV
relaxed energy, one-cell start: 0.00 meV
relaxed energy per cell, two-cell start: -43.89 meV
B-B spring in distorted phase: -2.5 N/m
folded mode in distorted phase: 7.564 THz = 252.3 cm^-1
kT at 300 K: 25.85 meV; depth/kT: 1.70
kT at 400 K: 34.47 meV; depth/kT: 1.27
static B-B separation change 2 d0: 0.0612 nm
rms B-B spread at 0 K: 0.0092 nm; ratio to 2 d0: 0.150
rms B-B spread at 300 K: 0.0131 nm; ratio to 2 d0: 0.214
rms B-B spread at 400 K: 0.0148 nm; ratio to 2 d0: 0.242
rough HfO2 charge, permittivity, volume: 5.5 e, 5.0, 0.033 nm^3
field term alone: 17.3 THz
longitudinal optical estimate: 19.3 THz
```
